Sparse periodic system for unequal terraces with permeable, asymmetric steps

**Definitions and conventions**

A vicinal surface descends towards +x through N straight steps and repeats with period L. Terrace n, of width l_n, lies between steps n and n+1, and indices are taken modulo N. Step n therefore has terrace n below it, in front, and terrace n−1 above it, behind. A growing step moves towards +x, with velocity v_n.

The coverage θ is the adatom density times the area Ω per atom of a full layer, here a bilayer (BL). With this choice a flux of adatoms into a unit length of step is a velocity, in nm/s, and no factor Ω appears below. The deposition rate is F, the diffusivity D, and the mean time before desorption τ. The unknowns are the coverages at the two ends of each terrace:

a_n = θ at the left end of terrace n (lower side of step n)
b_n = θ at the right end of terrace n (upper side of step n+1)

Step n exchanges atoms with its lower terrace through the coefficient k_low and with its upper terrace through k_up. The case k_low > k_up is the usual Ehrlich–Schwoebel asymmetry. The permeability p describes atoms that cross the step without being built into it. These coefficients and the equilibrium coverage θeq may differ from step to step; the index is written where it is needed.

The problem is quasi-static: at each instant θ is the steady profile for the present step positions, and the motion of the steps is ignored in finding it. The error of this approximation is examined below. Island nucleation is excluded.

**From the differential equation to edge fluxes**

On each terrace, with y measured from its left end,

Dθ'' − θ/τ + F = 0.

Fluxes are counted as positive into the step. Atoms of terrace n reach step n by moving left, which gives the flux +Dθ'; atoms of terrace n−1 reach it by moving right, which gives −Dθ'. The edge laws are

J_low = Dθ_n'(0) = k_low(a_n − θeq) + p(a_n − b_{n−1})
J_up = −Dθ_{n−1}'(l_{n−1}) = k_up(b_{n−1} − θeq) + p(b_{n−1} − a_n).

The interior can be eliminated without discretization. Let λ = √(Dτ). The constant Fτ is a particular solution, and the deviation from it is a combination of hyperbolic sines fixed by the end values:

θ(y) = Fτ + [(a − Fτ) sinh((l−y)/λ) + (b − Fτ) sinh(y/λ)] / sinh(l/λ).

Differentiation at y = 0 gives

Dθ'(0) = (D/λ)[(b − Fτ) − (a − Fτ) cosh(l/λ)] / sinh(l/λ).

Define

g = D/[λ sinh(l/λ)],  e = (D/λ) tanh(l/2λ),  s = Fτe.

Since (cosh z − 1)/sinh z = tanh(z/2), we have g cosh(l/λ) = g + e. The terms in Fτ then combine to Fτ(g + e − g) = s, and

Dθ'(0) = g b − (g + e)a + s.

Reflection of the terrace exchanges a and b:

−Dθ'(l) = g a − (g + e)b + s.

For slow desorption, λ ≫ l, the expansions sinh z ≈ z and tanh z ≈ z give g → D/l, e → l/(2τ) → 0 and s → Fl/2. Half of the deposited atoms would go to each side if the end coverages were equal; the term g(b − a) is the correction when they are not. In code it is better to compute e from the hyperbolic tangent than as a difference of two nearly equal numbers.

**Assembly**

Equating the two expressions for J_low and collecting unknowns on the left gives the row for a_n:

(g_n + e_n + k_low + p)a_n − g_n b_n − p b_{n−1} = s_n + k_low θeq,

with k_low, p and θeq of step n. The right end of terrace n touches step n+1, so the row for b_n is

(g_n + e_n + k_up + p)b_n − g_n a_n − p a_{n+1} = s_n + k_up θeq,

with k_up, p and θeq of step n+1.

In the order a_0, b_0, a_1, b_1, … each unknown is coupled to its two neighbours, alternately by −g (across a terrace) and −p (across a step). The coupling of b_{N−1} to a_0 closes the ring. The matrix A is symmetric and cyclic tridiagonal, with 2N rows and, for N ≥ 2 and p > 0, 6N non-zero entries. Assembly from a list of triples (row, column, value) needs one rule: repeated positions are added. This matters for N = 1, where a_0 and b_0 are neighbours both across the terrace and across the step, so that their coupling is −g − p.

Elimination of one unknown from a ring joins its two neighbours and leaves a smaller ring. Each eliminated column thus holds about three entries in each triangular factor, or about 12 per terrace in both factors together. A sparse factorization with minimum-degree ordering gave 11.99 per terrace for N = 1000 and again for N = 8000, so storage grows linearly with N.

**When a solution exists**

Multiply A from both sides by a vector of edge values. For one terrace the terms in g and e are

(g + e)(a² + b²) − 2g ab = g(a − b)² + e(a² + b²),

and the terms in p complete a square in the same way. Hence

uᵀAu = Σ [g_n(a_n − b_n)² + e_n(a_n² + b_n²) + p(a_n − b_{n−1})² + k_low a_n² + k_up b_{n−1}²].

With desorption, e > 0 and A is positive definite. Without it, sort the terraces into complete groups linked by permeable steps. Every term of the form is a square, so the form vanishes only for vectors that are constant on each group and zero on every group that has an edge with k > 0. A non-zero vector of this kind exists only if some group has no edge with k > 0. Summing the rows of such a closed group gives zero on the left and F times its total width on the right. This is a contradiction for F > 0: atoms accumulate and there is no steady state. If every linked group has at least one edge with k > 0, the solution exists and is unique.

It is also non-negative. Let c be the largest eigenvalue of A and write A = c(I − B). The off-diagonal entries of A are not positive and its diagonal entries do not exceed c, so B has no negative entry. Its eigenvalues lie between 0 and 1, with 1 excluded. The series A⁻¹ = (I + B + B² + …)/c therefore converges to a matrix without negative entries, and a non-negative right-hand side gives non-negative coverages.

**Velocities and their sum**

The step advances by what it receives from both sides. The crossing atoms enter the two fluxes with opposite signs and cancel:

v_n = J_low + J_up = k_low(a_n − θeq) + k_up(b_{n−1} − θeq).

Permeability still acts on v_n, through the coverages.

Now add all rows of the system. The unknown a_n appears in its own row with g_n + e_n + k_low + p, in the row of b_n with −g_n, and in the row of b_{n−1} with −p. The total is e_n + k_low. The same count for b_n leaves e_n + k_up. Therefore

Σ [e_n(a_n + b_n) + k_low a_n + k_up b_{n−1}] = Σ [2s_n + (k_low + k_up)θeq],

or, after moving the terms in k to one side,

Σ v_n = Σ [2s_n − e_n(a_n + b_n)].

Without desorption e_n = 0 and 2s_n = F l_n, so that

Σ v_n = F L.

This holds for any widths and for any k, p and θeq that permit a solution. With desorption, integrating the terrace equation shows that the flux out of both ends, 2s − e(a + b), equals Fl − ∫θ/τ dy. The general balance is

Σ v_n = F L − Σ ∫θ/τ dy.

**What the sum checks, and what it misses**

Suppose a solver returns û with residual r = f − Aû, where f is the right-hand side. Adding the rows as before, without desorption, gives

Σ v̂_n = F L − Σ r_i.

The sum therefore measures the total residual, in which errors of opposite sign can cancel. It responds to a wrong source term or to a coupling with the wrong sign. It does not respond to a wrong D, or to an exchange of k_low and k_up made consistently in the matrix and in the velocity formula. For a ring of 8000 random terraces the relative error of the sum was 1e-16, which confirms the bookkeeping but not the individual velocities.

These need a second route. The differential equation was solved by Chebyshev collocation with 23 nodes per terrace, and the velocities were taken from the gradients at the steps. The comparison used N = 1, 2 and 5, τ infinite and τ = 4, D = 1.3, F = 0.7, random widths between 0.5 and 4, k and p between 0.2 and 3, and θeq between 0.1 and 1, all in arbitrary consistent units. The largest absolute difference in any edge coverage or velocity was 3e-13.

The quadratic form also bounds the error. If every k is at least k_min > 0, the smallest eigenvalue of A is at least k_min, so the Euclidean norm of the error in u is at most that of r divided by k_min. The largest eigenvalue cannot exceed the largest row sum of absolute values. Neither bound grows with N at fixed ranges of widths and coefficients.

A loss of digits remains when θ lies close to θeq. If all steps share one θeq and there is no desorption, put θ = θeq + η. The entries of a row of A add up to its k, so the equilibrium terms cancel and

Aη = s.

This form avoids the subtraction. It also shows that the velocities are then proportional to F and independent of θeq.

**Two limits**

For p = 0 and a common θeq, without desorption, the terraces decouple. Let J_L and J_R be the fluxes out of the left and right ends of one terrace. Then J_L + J_R = Fl, and the edge laws give

b − a = J_R/k_up − J_L/k_low.

Inserting this in J_L = (D/l)(b − a) + Fl/2, multiplying by l/D and replacing J_R by Fl − J_L yields

J_L (l/D + 1/k_low + 1/k_up) = Fl (1/k_up + l/2D).

The share of atoms that goes to the left end is

φ = (1/k_up + l/2D)/(1/k_low + 1/k_up + l/D),

and v_n = F[φ_n l_n + (1 − φ_{n−1})l_{n−1}]. For k_low > k_up the share exceeds one half, and a step is fed mainly by the terrace in front of it if the two widths are comparable.

For p → ∞, again without desorption, the two sides of a step share one coverage c_n = a_n = b_{n−1}. Adding the two rows that belong to step n removes p:

(g_n + g_{n−1} + k)c_n − g_n c_{n+1} − g_{n−1}c_{n−1} = s_n + s_{n−1} + kθeq,  k = k_low + k_up.

The system has half the size, and the asymmetry has disappeared, since the sum of the two coefficients is all that enters. If all terraces are equal and all steps are equal, symmetry makes the velocities equal for any p, and the sum rule fixes them at Fl.

**Worked example**

Take widths of 60, 140, 90 and 110 nm, D = 1e7 nm²/s, F = 0.1 BL/s, θeq = 0.1 BL, k_low = 1e5 nm/s, k_up = 2.5e4 nm/s and p = 5e4 nm/s, without desorption. For terrace 0, g = 1e7/60 = 166,667 nm/s and s = 0.1·60/2 = 3 nm/s. The diagonal entry for a_0 is 166,667 + 100,000 + 50,000 = 316,667 nm/s. Its row sum of absolute values, 533,333 nm/s, is the largest of all, so the condition number is at most 533,333/25,000 ≈ 21.

The solution has the excess coverages η = 0.6331e-4 at a_0, 0.7385e-4 at b_0 and 0.9482e-4 at b_3. The first row of Aη = s then reads

20.05 − 12.31 − 4.74 = 3.00 nm/s,

as it should. Step 0 receives k_low η(a_0) = 6.33 nm/s and k_up η(b_3) = 2.37 nm/s by attachment, so v_0 = 8.70 nm/s. The crossing flux is 5e4·(0.9482 − 0.6331)e-4 = 1.58 nm/s downhill. At step 1 it is −0.60 nm/s: atoms cross uphill, because the coverage at the left end of the wide terrace 1 exceeds that at the right end of the narrow terrace 0.

The four velocities add up to

8.70 + 10.44 + 10.79 + 10.07 = 40.00 nm/s,

and F L = 0.1·400 = 40 nm/s. The surface rises by one step height, 0.3135 nm, per layer, hence at 0.0314 nm/s or 1.88 nm/min.

With all else fixed, p = 0 gives 7.40, 11.67, 10.51 and 10.42 nm/s. The first value follows by hand from φ_0 = 43/56 and φ_3 = 45.5/61:

v_0 = 0.1[0.768·60 + 0.254·110] = 7.40 nm/s.

A hundredfold larger p gives 9.46, 9.88, 10.61 and 10.06 nm/s. Both sets again add up to 40 nm/s within rounding. The change with p need not be monotonic: v_2 is 10.51, 10.79 and 10.61 nm/s at the three permeabilities.

**Error of the quasi-static approximation**

A moving step sweeps over adatoms in front of it and uncovers new terrace behind it. The fluxes into the step become

J_low = Dθ_n'(0) + v_n a_n,  J_up = −Dθ_{n−1}'(l_{n−1}) − v_n b_{n−1}.

In the matrix this subtracts v_n from the diagonal entry of a_n and adds it to that of b_{n−1}. The velocities are then found by iteration. Without desorption the diffusive parts still add up to F L, so the sum of J_low + J_up gives

Σ v_n(1 − a_n + b_{n−1}) = F L.

In the example the plain sum becomes 39.9995 nm/s, a relative change of about 1e-5, because the coverages on the two sides of a step are nearly equal. This small deviation is not a physical loss: the change of coverage with time, which is still neglected, enters the sum at the same order. Without desorption the exact sum is F L minus the rate at which the total adatom content of the terraces grows. Single velocities change more, by up to 0.114 nm/s; for step 0 this is 1.3% of its quasi-static value. If all terraces and steps are equal, a steadily moving train keeps its adatom content, so each velocity is exactly Fl; the sweeping terms alone would give a slightly different value.

This correction still omits ∂θ/∂t within the terraces. The omission is reasonable when the coverage relaxes fast compared with the growth of a layer, 1/F = 10 s. Relaxation requires both diffusion across a terrace, l²/D ≈ 1 ms for 100 nm, and exchange with the steps, l/(k_low + k_up) ≈ 0.8 ms. A time-dependent finite-volume calculation with moving steps, started from θeq everywhere and run for 0.02 s, supports this. For the widths reached at that time, its velocities differ from the quasi-static ones by up to 0.114 nm/s, and from those with sweeping by at most 0.0002 nm/s. Going from 15 to 30 cells per terrace while halving the time step moved them by 0.00001 nm/s.

**Comparison with a real surface**

The example lies in the regime of step-flow growth on vicinal Si(111) near 1200 K, above the 7×7 to 1×1 transition, where permeable steps are a matter of discussion. The mean width of 100 nm corresponds to a miscut of 0.18°. The values of D, θeq, τ, k, p and the step energies are rough, and the attachment coefficients and the permeability are the least certain. In the quasi-static model without desorption the total of 40 nm/s does not depend on them, but the individual velocities do: v_0 runs from 7.40 to 9.46 nm/s over the permeabilities tried. They are not predictions of measured values. Heating is assumed to be indirect; a direct heating current would add electromigration, which is not estimated here.

Four further omissions can be sized with the same numbers.

Desorption with τ = 1000 s removes about Lθeq/τ = 0.04 nm/s from the sum, which becomes 39.96 nm/s, a loss of 0.1%.

Elastic repulsion with energy A_r/l² per unit length of step, A_r = 0.05 eV nm, shifts the chemical potential of step n by 2A_rΩ(1/l_n³ − 1/l_{n−1}³), and θeq with it. The largest change of a velocity is 0.002 nm/s.

For nucleation, an island of radius r costs 2πrβ − πr²kT ln(S)/Ω, where β = 0.3 eV/nm is the line energy and S = θ/θeq. The maximum lies at r = Ωβ/(kT ln S). The largest supersaturation, S − 1 = 1.28e-3, gives r = 145 nm, so a critical island does not fit on even the widest terrace. The barrier is πβr. A tenfold larger supersaturation would reduce r to about 15 nm, but the barrier would still be near 14 eV, more than a hundred times kT = 0.103 eV.

Thermal wandering is estimated for a surface in equilibrium, before deposition begins. For a step between straight neighbours, the repulsion acts as a spring of stiffness κ = 6A_r(1/l_n⁴ + 1/l_{n−1}⁴) per unit length. Equipartition gives each mode of wavenumber q the weight kT/(βq² + κ), with β also used as the step stiffness. Integration over q/2π gives the mean square displacement kT/[2√(βκ)], and rms values of 24 to 36 nm. Displacing one whole step by this amount changes its velocity by up to 0.53 nm/s, about 5%. This is an estimate: the amplitude reaches 0.4 of the narrower neighbouring terrace, where the harmonic spring is no longer accurate, and a real step does not shift uniformly along its length. The figures describe the start of deposition, not continued growth. The repulsion alone would take hours to return a displaced step, whereas the dependence of the velocities on the widths does so in about 100 s, so equipartition with the spring κ does not hold during growth.

Growth also brings an instability. In the quasi-static model with k_low > k_up, a train of equal, straight steps is unstable to long-wave meandering in phase, the Bales–Zangwill instability. Sweeping weakens this instability and can suppress it when the asymmetry is small. For equal terraces of 100 nm and the parameters of the example, a linear estimate gives growth of the meander by a factor e in about 2500 s in the quasi-static model, but in about 5500 s when sweeping and the change of coverage with time are included.

The terrace widths change much sooner. Step 1 is initially faster than step 0 by 1.73 nm/s, or by 1.94 nm/s with sweeping, so terrace 0 widens by 18 to 19 nm in the first 10 s, the time of one layer. By then some velocities have changed by more than 5%. The listed velocities therefore describe the given widths at the start of growth; later values require the widths to be updated. The full set of velocities is in the numerical output.

Numbers as computed

```
temperature 1200 K, kT = 0.1034 eV
D = 1.0e+07 nm^2/s, F = 0.1 BL/s, theta_eq = 0.1 BL
k_low = 1.00e+05, k_up = 2.50e+04, perm = 5.00e+04 nm/s
D/k_low, D/k_up, D/perm = 100, 400, 200 nm
area per atom 0.0638 nm^2, step height 0.3135 nm
mean width 100 nm, miscut 0.180 deg
terraces 0..3:
width (nm): 60  140  90  110
g = D/width (nm/s): 166666.7  71428.6  111111.1  90909.1
source F*width/2 (nm/s): 3.00  7.00  4.50  5.50
diagonal, left edge (nm/s): 316666.7  221428.6  261111.1  240909.1
diagonal, right edge (nm/s): 241666.7  146428.6  186111.1  165909.1
left theta-theta_eq (1e-4 BL): 0.6331  0.8590  0.7874  0.7772
right theta-theta_eq (1e-4 BL): 0.7385  1.1659  0.9207  0.9482
steps 0..3:
flux from lower terrace (nm/s): 4.7562  9.1924  5.9810  7.0544
flux from upper terrace (nm/s): 3.9456  1.2438  4.8076  3.0190
downhill crossing flux (nm/s): 1.5752  -0.6024  1.8928  0.7174
velocity (nm/s): 8.7018  10.4362  10.7886  10.0735
velocity, perm = 0 (nm/s): 7.4022  11.6741  10.5069  10.4168
velocity, 100*perm (nm/s): 9.4593  9.8763  10.6090  10.0555
sum of velocities 40.000000 nm/s, F*L = 40.000000 nm/s
growth rate 0.03135 nm/s = 1.881 nm/min
checks:
largest gap to collocation (test units): 3e-13
relative sum error, 8000 terraces: 1e-16
factor entries per terrace, N=1000, 8000: 11.99, 11.99
neglected effects:
velocity with sweeping (nm/s): 8.5875  10.5262  10.7502  10.1356
largest change by sweeping: 0.1142 nm/s
sum with sweeping: 39.99954 nm/s
moving-step run minus quasi-static: 0.1141 nm/s
moving-step run minus swept solution: 0.00018 nm/s
mesh and time-step shift of that run: 0.00001 nm/s
tau = 1000 s, diffusion length 100 um
sum with desorption: 39.9600 nm/s
line energy and stiffness 0.3 eV/nm, repulsion 0.05 eV nm
largest change by repulsion: 0.00199 nm/s
largest supersaturation: 1.281e-03
critical island radius: 145 nm
rms wandering of steps (nm): 24.4  24.7  35.9  34.1
velocity change by wandering (nm/s): 0.389  0.267  0.528  0.491
```
